# The resistivity at which phonons carry one tenth of a metal's heat

**Problem.** A narrow metal line in a chip is at 300 K. Its lattice, that is its phonons, conducts heat with $\kappa_L=5$ W/mK. The electrons obey the Wiedemann–Franz law with the Sommerfeld Lorenz number. At what electrical resistivity $\rho$ do phonons carry one tenth of the heat flowing along the line?

## A tempting solution

The Wiedemann–Franz law gives the electronic heat conductivity as

$$\kappa_e=\frac{L_0T}{\rho},\qquad L_0=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2=2.443\times10^{-8}\ \mathrm{W\,\Omega/K^2}.$$

"Phonons carry one tenth, so electrons carry ten times as much." Then $\kappa_e=10\,\kappa_L=50$ W/mK, and

$$\rho=\frac{L_0T}{10\,\kappa_L}=\frac{7.329\times10^{-6}}{50}\ \Omega\,\mathrm{m}=14.66\ \mu\Omega\,\mathrm{cm}.$$

## Where it fails

The physics used is sound, but the fraction refers to the wrong whole. The total conductivity in this solution is $50+5=55$ W/mK, so the phonon share is $5/55=1/11$, or 9.1 %. The solution has made the phonon heat one tenth of the *electrons'* heat, while the question asks for one tenth of *all* the heat.

The right solution needs two results: that the heat conductivities of electrons and phonons add, and that $\kappa_e=L_0T/\rho$. The second is derived here and the conditions of both are stated, because they decide how far the answer can be trusted.

## The electronic heat conductivity

Let the electron charge be $-e$ with $e>0$, and let an electric field $\mathcal E$ and a temperature gradient $T_x=dT/dx$ point along the line. The equilibrium occupation is $f_0=1/(e^{(E-\mu)/k_BT}+1)$, and $f_0'$ means $\partial f_0/\partial E$. In a steady state, with a relaxation time $\tau(E)$, the small deviation $\delta f$ obeys

$$v_x\frac{\partial f_0}{\partial x}-e\mathcal E\,v_xf_0'=-\frac{\delta f}{\tau}.$$

The second term is the force $-e\mathcal E$ times $\partial f_0/\partial p_x=v_xf_0'$. Position enters $f_0$ through $T$ and $\mu$, so

$$\frac{\partial f_0}{\partial x}=(-f_0')\left[\mu_x+\frac{E-\mu}{T}T_x\right].$$

With $F=\mathcal E+\mu_x/e$, which is the field a voltmeter registers, this gives

$$\delta f=-\tau v_x(-f_0')\left[eF+\frac{E-\mu}{T}T_x\right].$$

Let $g(E)$ be the density of states per volume, both spins included. An average over directions replaces $v_x^2$ by $v^2/3$. Define

$$\sigma(E)=\frac{e^2g\,v^2\tau}{3},\qquad K_n=\int\sigma(E)\,(E-\mu)^n(-f_0')\,dE .$$

Each electron carries the charge $-e$ and the heat $E-\mu$ (heat is energy less $\mu$ per particle, from $T\,dS=dU-\mu\,dN$). The electric and heat currents are therefore

$$J=K_0F+\frac{K_1}{eT}T_x,\qquad q=-\frac{1}{e^2}\left[eK_1F+\frac{K_2}{T}T_x\right].$$

The first equation with $T_x=0$ shows that $K_0=1/\rho$. Heat conductivity is defined at $J=0$, which requires $F=-K_1T_x/(eTK_0)$. Inserting this into $q=-\kappa_eT_x$ gives

$$\kappa_e=\frac{1}{e^2T}\left[K_2-\frac{K_1^2}{K_0}\right].$$

These relations, and $L_0$ itself, have the same form in Gaussian and SI units. SI and engineering units are used for the numbers.

Now write $E=\mu+k_BTx$. The weight becomes $w(x)=e^x/(e^x+1)^2$, which is even, has unit area and is a few units wide. In a metal $k_BT\ll\mu$, but a narrow band feature near $\mu$, as can occur in a transition metal, may still make $\sigma(E)$ vary over a few $k_BT$ and so change the Lorenz number. Here $\sigma(E)$ is taken to be smooth on that scale, as it is for free electrons. To leading order $K_0=\sigma(\mu)$, $K_1=0$, and $K_2=\sigma(\mu)(k_BT)^2I$ with

$$I=\int_{-\infty}^{\infty}x^2w\,dx=2\int_0^\infty x^2\left(-\frac{d}{dx}\frac{1}{e^x+1}\right)dx=4\int_0^\infty\frac{x\,dx}{e^x+1}.$$

The last step is an integration by parts whose boundary terms vanish. Expanding $1/(e^x+1)=e^{-x}-e^{-2x}+e^{-3x}-\dots$ and using $\int_0^\infty xe^{-kx}dx=1/k^2$,

$$I=4\left(1-\frac1{2^2}+\frac1{3^2}-\dots\right)=4\left(\frac{\pi^2}{6}-\frac{2}{4}\,\frac{\pi^2}{6}\right)=\frac{\pi^2}{3}.$$

The alternating sum is the full sum $\pi^2/6$ less twice its even terms, which make up a quarter of it. Hence $\kappa_e=(\pi^2/3)(k_B/e)^2\,T/\rho=L_0T/\rho$. The relaxation time has dropped out because both conductivities contain the same factor $\sigma(\mu)$.

## The right solution

When electrons and phonons share one temperature gradient and no electric current flows, their heat currents are $-\kappa_eT_x$ and $-\kappa_LT_x$. This treats the two currents as independent and neglects phonon drag, by which one current pushes the other. They then add, and the phonon share is

$$s=\frac{\kappa_L}{\kappa_L+\kappa_e}.$$

Multiplying out, $s\kappa_e=(1-s)\kappa_L$, so $\kappa_e=\kappa_L(1-s)/s$. Setting this equal to $L_0T/\rho$ gives

$$\rho_s=\frac{s}{1-s}\,\frac{L_0T}{\kappa_L}.$$

For $s=1/10$ the electrons must carry nine times the phonon heat, $\kappa_e=45$ W/mK, and

$$\rho_s=\frac{7.329\times10^{-6}\ \mathrm{W\,\Omega/K}}{45\ \mathrm{W/mK}}=1.629\times10^{-7}\ \Omega\,\mathrm{m}=16.3\ \mu\Omega\,\mathrm{cm}.$$

The total is now 50 W/mK, of which 5 W/mK is one tenth.

## Reading the result

Let $\rho_{1/2}=L_0T/\kappa_L=146.6\ \mu\Omega$ cm, the resistivity of equal shares. The share then takes the form

$$s=\frac{\rho}{\rho+\rho_{1/2}}.$$

For $\rho\ll\rho_{1/2}$ this is nearly $\rho/\rho_{1/2}$. The tempting solution amounts to using that linear form at $s=0.1$: it gives $0.1\,\rho_{1/2}=14.66\ \mu\Omega$ cm, which is 10 % below the right value. With $\kappa_L$ and $T$ held fixed, the share is 1.35 % at 2 $\mu\Omega$ cm, 6.4 % at 10 $\mu\Omega$ cm and 17 % at 30 $\mu\Omega$ cm. In a good conductor the lattice can be neglected for many purposes; in a resistive one it cannot.

The threshold does not depend on the electron density, but the mean free path $\ell=v\tau$ that produces it does. For free electrons $g=mk/(\pi^2\hbar^2)$ and $v=\hbar k/m$, so $gv=k^2/(\pi^2\hbar)$ and

$$\frac1\rho\simeq\frac{e^2k_F^2\,\ell}{3\pi^2\hbar}.$$

Evaluating the full integrals $K_n$ for constant $\ell$, and varying $\ell$ until phonons carry one tenth of the heat, gives $\ell=4.07$ nm for $\mu=7$ eV and $\ell=7.11$ nm for $\mu=4$ eV. The resistivity is 16.3 $\mu\Omega$ cm both times. The products $k_F\ell$ are 55 and 73, large enough for a picture of electrons moving freely between collisions.

## When the Lorenz number changes

Since $\rho_s$ is proportional to the Lorenz number $L=\kappa_e\rho/T$, a change in $L$ passes directly into the answer.

**Finite degeneracy.** For constant $\ell$ the free-electron $\sigma(E)$ is proportional to $gv$, hence to $E$. Write $\sigma(E)=a(\mu+k_BTx)$. Odd powers of $x$ integrate to zero, so

$$K_0=a\mu,\qquad K_1=a(k_BT)^2\frac{\pi^2}{3},\qquad K_2=a\mu(k_BT)^2\frac{\pi^2}{3},$$

apart from exponentially small terms from the band bottom. Therefore

$$L=L_0\left[1-\frac{\pi^2}{3}\left(\frac{k_BT}{\mu}\right)^2\right].$$

The correction is $4.5\times10^{-5}$ for 7 eV and $1.4\times10^{-4}$ for 4 eV, which is negligible here.

The opposite limit shows that degeneracy is needed. In a dilute gas $-f_0'\propto e^{-u}$ with $u=E/k_BT$, and $L/(k_B/e)^2$ is the variance of $u$ under the weight $ue^{-u}$. The mean of $u$ is 2 and the mean of $u^2$ is 6, so the variance is $6-4=2$ instead of $\pi^2/3$. Thus $L/L_0=0.608$, and the numerical integrals at $\mu=-8k_BT$ agree.

**Inelastic collisions.** At 300 K an electron can gain or lose a phonon energy comparable with $k_BT$. Take phonons of one energy $wk_BT$ that send electrons into random directions, and let $n=1/(e^w-1)$ and $f_\pm=f_0(x\pm w)$. Up to a constant prefactor, the occupation $f$ at $x$ changes at the rate

$$-f\left[n(1-f_+)+(n+1)(1-f_-)\right]+(1-f)\left[(n+1)f_++nf_-\right].$$

The first bracket contains absorption and emission out of the state, the second emission and absorption into it. Because directions are randomized, the deviations of the other states average out, and $\delta f$ decays at the rate given by minus the coefficient of $f$:

$$\frac1{\tau(x)}\propto 2n+1+f_+-f_- .$$

At the Fermi level $f_+-f_-=-\tanh(w/2)$; far from it the difference goes to zero. Electrons at the Fermi level thus live longest. They carry charge but little heat, since the heat integral is weighted by $x^2$, and so $L$ falls below $L_0$.

For 25 meV phonons, $w=0.967$. If phonons cause all the scattering, $L/L_0=0.912$ and the threshold is 14.9 $\mu\Omega$ cm. If they cause 30 % of it and elastic collisions the rest, $L/L_0=0.972$ and the threshold is 15.8 $\mu\Omega$ cm. These numbers are not bounds. Real phonons have a spread of energies, and the softer ones would bring $L$ closer to $L_0$. The model also leaves out small-angle scattering. Small-angle collisions that change an electron's energy degrade the heat current more than the charge current, so they would lower $L$ and the threshold further.

## When the gradient is not shared

Near a contact that feeds heat into the electrons alone, the phonons lag behind. Let the two exchange the power $G(T_e-T_p)$ per volume. Then

$$\kappa_eT_e''=G(T_e-T_p),\qquad \kappa_LT_p''=-G(T_e-T_p).$$

Dividing by the conductivities and subtracting gives $(T_e-T_p)''=(T_e-T_p)/\lambda^2$ with

$$\lambda=\sqrt{\frac{\kappa_e\kappa_L}{G(\kappa_e+\kappa_L)}}.$$

For the round value $G=10^{17}$ W/m³K, $\lambda=\sqrt{45\times5/(50\times10^{17})}$ m $=6.7$ nm. In a long line the temperature difference dies out as $e^{-x/\lambda}$. The phonon heat current has the slope $G(T_e-T_p)$, starts from zero at the contact, and tends to its full share, so the local share is $s(1-e^{-x/\lambda})$. It comes within 1 % of its full value after $\lambda\ln100=31$ nm. Because $\lambda$ is comparable with the electron mean free paths found above, these diffusion equations give only an estimate close to the contact. A numerical solution for a 200 nm line with such contacts at both ends gives a share of 0.100 in the middle. With such contacts, the simple addition of conductivities fails in a line only a few $\lambda$ long.

## A real line

The parameters are meant for metal interconnects 10 to 20 nm wide. Their resistivity depends on the metal, the surfaces and the grains, but it is commonly of the order of 10 $\mu\Omega$ cm, the same order as the threshold. A lattice conductivity of 5 W/mK is a rough, plausible figure, and it is the weakest input: $\rho_s\propto1/\kappa_L$, so doubling $\kappa_L$ halves the threshold.

Two further effects can raise the number appreciably.

- **Width.** If 5 W/mK were the value for bulk metal, phonons would also scatter at the surfaces. Adding the rates for an assumed phonon path of 5 nm and a width of 20 nm gives $\kappa_L=5/(1+5/20)=4.0$ W/mK and a threshold of 20.4 $\mu\Omega$ cm. This is a rough estimate. If all phonons had the same path it would overstate the shift, especially in a flat line, where only one pair of surfaces lies close together. A shorter path would also make the shift smaller, and the kinetic estimate $3\kappa_L/(Cv)$, with heat capacity $C$ and sound speed $v$ typical of a metal, is only 1 to 2 nm. If instead much of the heat is carried by low-frequency phonons with long paths, the shift can be larger than estimated here.
- **Working temperature.** At 100 °C with $\kappa_L$ unchanged, the threshold is 20.3 $\mu\Omega$ cm. If collisions among phonons make $\kappa_L$ fall as $1/T$, it becomes 4.02 W/mK. Then $\rho_s\propto T^2$, and the threshold is 25.2 $\mu\Omega$ cm.

In a real line, then, $\kappa_L$ is neither fixed nor accurately known. For the stated data the answer is 16.3 $\mu\Omega$ cm; for an actual line it is an estimate. In the estimates above, the width raises it by about 25 %, and heating to 100 °C raises it by about 24 % if $\kappa_L$ stays fixed and by about 55 % if $\kappa_L$ falls as $1/T$. In addition, $\kappa_L$ differs among metals by a factor of several, which changes the threshold by the same factor. An engineer who infers the heat conductivity of a line from its resistivity by the Wiedemann–Franz law alone leaves out one tenth of the total at this threshold, provided that $L=L_0$, that $\kappa_L$ is as assumed and that the line is much longer than $\lambda$. If $L$ is below $L_0$, the law overestimates the electrons' part. At 16.3 $\mu\Omega$ cm the shortfall then shrinks, vanishes at $L=\tfrac89L_0$, and turns into an excess below that. Heat that leaves through the surrounding insulator is a separate path and is not counted here. Nor is the Peltier heat that an electric current carries along the line, which would change the phonon share.

The numerical output below lists the values used.

## Numbers as computed

```
Temperature: 300 K
Lattice conductivity: 5.0 W/mK
Wanted phonon share: 0.10
k_B/e: 86.173 uV/K
Window integral by quadrature: 3.289868
Lorenz number L0: 2.4430e-08 W ohm/K^2
L0*T: 7.3290e-06 W ohm/K
Electronic conductivity needed: 45.00 W/mK
Total conductivity: 50.00 W/mK
RESULT resistivity: 16.29 microohm cm
Same in SI: 1.629e-07 ohm m
If 1/10 of electrons' heat: 14.66 microohm cm
Equal shares at: 146.6 microohm cm
Phonon share at 2 microohm cm: 1.35 %
Phonon share at 5 microohm cm: 3.30 %
Phonon share at 10 microohm cm: 6.39 %
Phonon share at 20 microohm cm: 12.01 %
Phonon share at 30 microohm cm: 16.99 %
Phonon share at 50 microohm cm: 25.43 %
Free-electron metal tuned to the wanted share:
 mu 4 eV: mean free path 7.11 nm
 mu 4 eV: resistivity 16.284 microohm cm
 mu 4 eV: degeneracy correction 1.4e-04
 mu 4 eV: k_F times path 73
 mu 7 eV: mean free path 4.07 nm
 mu 7 eV: resistivity 16.286 microohm cm
 mu 7 eV: degeneracy correction 4.5e-05
 mu 7 eV: k_F times path 55
Nondegenerate gas, L/L0: 0.608
Phonon energy for inelastic test: 25 meV
Phonon energy over k_B T: 0.967
Phonon part of scattering, mixed case: 0.30
L/L0, mixed case: 0.972
L/L0, phonons alone: 0.912
Resistivity, mixed case: 15.83 microohm cm
Resistivity, phonons alone: 14.86 microohm cm
Electron-phonon coupling: 1e+17 W/m^3K
Length of two-temperature line: 200 nm
Recovery length: 6.71 nm
Within 1 % of full share after: 31 nm
Phonon share at middle of line: 0.10000
Hot chip temperature: 373.15 K
Hot, k_L unchanged: 20.26 microohm cm
Hot, k_L as 1/T: 4.02 W/mK
Hot, resistivity with that k_L: 25.20 microohm cm
Phonon path and line width: 5, 20 nm
k_L if 5 W/mK were bulk: 4.00 W/mK
Resistivity with that k_L: 20.36 microohm cm
```
